AVALANCHE INJECTION AT TURN-OFF: COMMENTS ON THE THRESHOLD OF REVERSE SECOND BREAKDOWN

THE RESULT

An npn silicon power transistor has an n⁻ collector layer of width W and donor density N between base and n⁺ substrate. Electrons cross it at the saturated velocity vs. The peak field reaches the critical value Ec at the current density

(1) Jth = q vs [N + 2ε(Ec W − V)/(q W²)] for Ec W/2 ≤ V < Ec W,
(2) Jth = q vs [N + ε Ec²/(2 q V)] for 0 < V ≤ Ec W/2.

Beside "V" and "J": Here q > 0 is the elementary charge. V is the total electrostatic drop across the n⁻ layer, built-in part included. J is the magnitude of the local electron current density in that layer. Drops in the base and in the n⁺ substrate are set to zero.

Beside "Ec": The threshold is defined by the peak field reaching a fixed Ec. Up to that point, holes made by impact ionisation are left out of the space charge.

WHERE THE TWO FORMULAS COME FROM

Beside "the field peaks at the n⁻/n⁺ junction": Let x run from the base (x = 0) to the n⁺ substrate (x = W). The field points towards the base; call its magnitude F. The electron density is n = J/(q vs), the net charge density is q(N − n), and Poisson's equation gives

dF/dx = q(n − N)/ε.

With n > N the electrons over-compensate the donors, F rises towards the substrate, and its maximum lies at x = W.

Beside formula (1): Write m = n − N and set F(W) = Ec. Then F(x) = Ec − q m (W − x)/ε. If F stays positive across the layer, its integral is

V = Ec W − q m W²/(2ε),

so m = 2ε(Ec W − V)/(q W²). Adding N and multiplying by q vs gives (1).

Beside "V ≥ Ec W/2": Inserting this m at the base end gives F(0) = 2(V/W) − Ec. This is non-negative when V ≥ Ec W/2.

Beside formula (2): At lower V the field fills a width w < W next to the substrate. The rest of the layer is taken as neutral, with holes from the base balancing the surplus electrons, and as free of voltage drop. The field profile is a triangle, so V = Ec w/2 and q m w/ε = Ec. Eliminating w gives m = ε Ec²/(2 q V), hence (2).

Beside the join: At V = Ec W/2 both formulas give m = ε Ec/(q W), and both have the slope dm/dV = −2ε/(q W²). The threshold curve has neither a step nor a kink there.

Beside "second breakdown": Solving (1) for V gives dV/dJ = −W²/(2 ε vs) along the threshold curve; (2) gives dV/dJ = −V/(J − q vs N). Both are negative. If ionisation pins the peak field at Ec while hole charge is still left out, a rising current therefore goes with a falling voltage. The holes created at the peak drift along the field into the base and add to the charge that the base contact has to remove.

THE DEVICE

Beside the data: The collector is W = 5 µm wide and the temperature is 300 K. The relative permittivity of silicon is 11.7 (Ioffe Institute, compiled value). The other device parameters are assumed: N = 10¹⁵ cm⁻³, vs = 10⁷ cm/s, Ec = 2.5 × 10⁵ V/cm, emitter stripe half-width s = 10 µm, total stripe length L = 1 cm, and base sheet resistance Rs = 1000 Ω per square. Base contacts run along both stripe edges. The emitter area is A = 2sL = 0.00200 cm².

Beside "turn-off": An inductive load holds the collector current I fixed while the voltage rises. The base drive withdraws a current gI, with g = 0.05 assumed. The question is how large I may be if the n⁻ layer has to support V = 80 V.

WRONG ATTEMPT (this reasoning is faulty and its answer is wrong)

Since Ec W/2 = 62.5 V lies below 80 V, formula (1) applies. It gives

Jth = 5330 A/cm².

The current crosses the emitter area A, so its density is J = I/A. Setting I/A = Jth gives

I = A Jth = 10.7 A. [WRONG]

THE SYMPTOM

Beside the wrong answer: It contains neither g nor Rs, although a base current is being withdrawn sideways under the emitter. Test the uniform density that it presumes. Let y be the distance from the stripe centre. If holes are removed at the rate gJ per unit area, the sideways hole current per unit stripe length is gJy. The base potential then falls from centre to edge by

φ(s) = Rs g J s²/2 = 133 mV at J = Jth.

The thermal voltage is kT/q = 25.9 mV. By the exponential junction law, the edge would inject 0.0058 times the central density. A uniform density would require the ratio 1, so the attempt contradicts itself.

THE FAULTY LINE

Beside "J = I/A": This is the average density. Formulas (1) and (2) contain the local density, because Poisson's equation responds to the charge at each place. The first place to reach the threshold is where J is largest. The numerical use of (1) was correct; the density compared with it was not.

THE MENDED DERIVATION

Beside "local density": Electrons are taken to flow straight through the collector, without sideways spreading, and lateral field derivatives are dropped from Poisson's equation. Each strip of the stripe then obeys (1) or (2) with its own J(y).

Beside "gJ": The withdrawn holes come from stored charge, and an equal number of electrons leaves that charge through the collector. The model takes this removal as proportional to J at each y. With recombination and hole injection into the emitter neglected, the emitter supplies (1 − g)J. Emitter and collector densities therefore have the same shape.

Beside the pinch: Holes flow outwards to the contacts, so the base potential is highest at the centre. Let φ(y) be the fall from the centre and i(y) the outward hole current per unit stripe length. Then

J(y) = J₀ exp(−qφ/kT), dφ/dy = Rs i, di/dy = gJ.

With u = qφ/kT these combine to

u″ = 2κ² exp(−u), κ² = q Rs g J₀/(2kT),

and symmetry gives u(0) = u′(0) = 0. The solution is u = 2 ln cosh(κy). Indeed u″ = 2κ²/cosh²(κy), which equals 2κ² exp(−u). Hence

(3) J(y) = J₀/cosh²(κy).

The emitter edges are turned down and the current is pinched towards the centre.

Beside the average: Integrating (3) from 0 to s and dividing by s gives, with z = κs,

(4) I/A = J₀ tanh(z)/z.

The centre exceeds the average by the factor z/tanh(z).

Beside the corrected limit: The threshold condition is J₀ = Jth, so

(5) I = A Jth tanh(z)/z, z = s √[q Rs g Jth/(2kT)].

No iteration is needed, because the central density is known at threshold. For V = 80 V, z = 2.27 and

I = 4.60 A.

Beside "the same V at every y": The base drop φ(s) = (2kT/q) ln cosh z is 82.1 mV here. This is less than one hundredth of V, and it has been left out of V.

THE SIZE OF THE ERROR

Beside the permitted current: The wrong limit is too high by the factor z/tanh(z) = 2.32. It promises 10.7 A where the model permits 4.60 A.

Beside a second factor that is easily confused with the first: Suppose the wrongly permitted current is actually switched. The pinch then tightens further, because a larger current also withdraws more base current. For a prescribed I, eliminating J₀ from (4) gives

(6) z tanh z = q Rs g I s²/(2kT A).

Its root is z = 5.16, and the centre would carry 5.16 times Jth in this model without avalanche charge. The first factor compares two permitted currents; the second compares a local density with its threshold.

Beside a lower voltage: At V = 40 V formula (2) applies and gives Jth = 9700 A/cm². The average-density argument would permit 19.4 A; formula (5) permits 6.31 A. The overestimate has grown to a factor of 3.08. Going from 80 V to 40 V multiplies the wrong limit by 1.82 but the right one by 1.37. The reason stands in (5): z grows as √Jth, so once tanh z is close to 1 the permitted current follows √Jth instead of Jth.

Beside the same error read as a voltage: Fix the collector current at 6 A.

– With the average density, 3000 A/cm², solving (1) for V gives a limit of 108 V. [WRONG]
– With the pinched density, (6) gives z = 2.92, and J₀ = (I/A) z/tanh(z) = 8810 A/cm². Solving (2) for V gives 44.9 V.

The two limits lie on different branches of the threshold curve. The average density leaves the field spread across the whole layer, while the central density confines it to a width w = 2(V/Ec) = 3.60 µm beside the substrate. The slip overstates the voltage limit by 63.2 V at this current.